# Coherent transmission of a finite chain at its band edge: a program that tests the result

```python
"""
Uniform N-site chain at its band edge between wide-band contacts.

Result under test: at E = eps0 -/+ 2t the transmission is
    T = 4 gL gR / ([N+1 - gL gR (N-1)]^2 + (gL+gR)^2 N^2),
which falls as C/N^2 with C = 4 gL gR / ((1+gL^2)(1+gR^2)).
Symbols: eps0 site energy, -t hopping, Gamma contact broadening,
g = Gamma/(2t), contact self-energy -i Gamma/2 on each end site.
delta is the distance in energy from the lower band edge.
Energies in eV, lengths in angstrom, temperatures in K.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import trapezoid
from scipy.optimize import brentq

eps0, t = 0.0, 1.0
gamma_left, gamma_right = 1.0, 0.5
spacing = 3.0
detuning = 0.1
gL, gR = gamma_left / (2 * t), gamma_right / (2 * t)
p = gL * gR
edge = eps0 - 2 * t
kB = constants.k / constants.e
G0 = constants.value("conductance quantum")


def t_direct(n, energy, GL=gamma_left, GR=gamma_right, end_shift=0.0):
    """Transmission from the Green function of the open chain."""
    a = np.diag(np.full(n, energy - eps0, dtype=complex))
    a += t * (np.eye(n, k=1) + np.eye(n, k=-1))
    a[0, 0] -= end_shift - 0.5j * GL
    a[-1, -1] -= end_shift - 0.5j * GR
    source = np.zeros(n, dtype=complex)
    source[-1] = 1.0
    return GL * GR * abs(np.linalg.solve(a, source)[0]) ** 2


def t_recursion(n, energy):
    """Transmission by stepping the site equation; energy may be an array."""
    ratio = -(np.asarray(energy) - eps0) / t
    previous = 1j * gL * np.ones_like(ratio, dtype=complex)
    current = np.ones_like(previous)
    for _ in range(n):
        previous, current = current, ratio * current - previous
    return 4 * p / np.abs(current - 1j * gR * previous) ** 2


def t_edge(n):
    """Derived closed form at the band edge."""
    return 4 * p / ((n + 1 - p * (n - 1)) ** 2 + (gL + gR) ** 2 * n ** 2)


# Jordan structure of the transfer matrix at both edges
for eigenvalue in (1, -1):
    M = sp.Matrix([[2 * eigenvalue, -1], [1, 0]])
    nil = eigenvalue * M - sp.eye(2)
    assert M.eigenvals() == {eigenvalue: 2}
    assert len(M.eigenvects()[0][2]) == 1
    assert not M.is_diagonalizable()
    assert nil * nil == sp.zeros(2, 2)
    for power in (2, 7, 36):
        assert M ** power == eigenvalue ** power * (sp.eye(2) + power * nil)

# closed form against matrix inversion, both edges, several contacts
for n in (1, 2, 3, 8, 25, 120):
    assert np.isclose(t_direct(n, edge), t_edge(n), rtol=1e-8)
    assert np.isclose(t_direct(n, eps0 + 2 * t), t_edge(n), rtol=1e-8)
    # matched contacts, Gamma = 2t on both sides
    assert np.isclose(t_direct(n, edge, 2 * t, 2 * t), 1 / (1 + n * n),
                      rtol=1e-8)

# asymptotic exponent and prefactor
A = (1 + gL ** 2) * (1 + gR ** 2)
C = 4 * p / A
N0 = (1 - p ** 2) / A
T400, T800 = t_direct(400, edge), t_direct(800, edge)
slope = np.log(T800 / T400) / np.log(2)
assert abs(slope + 2) < 0.01
assert abs(800 ** 2 * T800 / C - 1) < 0.005

# 1/T is quadratic in N: constant second difference and vertex at -N0
inverse = np.array([1 / t_direct(n, edge) for n in range(1, 13)])
second = np.diff(inverse, 2)
assert np.allclose(second, 2 * A / (4 * p), rtol=1e-8)
linear = inverse[1] - inverse[0] - 1.5 * second[0]
assert np.isclose(linear / second[0], N0, rtol=1e-7)

# control: same defective matrix, contact vectors near its eigenvector
g_weak = 0.01
for n in (2, 10, 50, 400):
    free = t_direct(n, edge, 2 * t * g_weak, 2 * t * g_weak, end_shift=-t)
    assert np.isclose(free, 1 / (1 + (n - 1) ** 2 * g_weak ** 2 / 4),
                      rtol=1e-6)
control_free = t_direct(50, edge, 2 * t * g_weak, 2 * t * g_weak, -t)
control_plain = t_direct(50, edge, 2 * t * g_weak, 2 * t * g_weak)
assert control_free > 0.9 and control_plain < 1e-5

# recursion against inversion, inside and outside the band
for n in (1, 6, 31):
    for shift in (-0.2, -0.03, 0.0, 0.03, 0.7, 2.5):
        assert np.isclose(t_recursion(n, edge + shift),
                          t_direct(n, edge + shift), rtol=1e-7)

# outside the band: exponential law with its prefactor
kappa = np.arccosh(1 + detuning / (2 * t))
overlap = (1 - 1j * gL * np.exp(-kappa)) * (1 - 1j * gR * np.exp(-kappa))
tail = (16 * p * np.sinh(kappa) ** 2 * np.exp(-2 * kappa * 51)
        / abs(overlap) ** 2)
assert np.isclose(t_direct(50, edge - detuning), tail, rtol=1e-5)

# inside the band: fixed envelopes and phase average
k_in = np.arccos(1 - detuning / (2 * t))
sin_k = np.sin(k_in)
big = np.sqrt((1 + gL**2 + 2*gL*sin_k) * (1 + gR**2 + 2*gR*sin_k))
small = np.sqrt((1 + gL**2 - 2*gL*sin_k) * (1 + gR**2 - 2*gR*sin_k))
low = 16 * p * sin_k ** 2 / (big + small) ** 2
high = 16 * p * sin_k ** 2 / (big - small) ** 2


def phase_average(k):
    return 4 * p * np.sin(k) / ((gL + gR) * (1 + p))


inside = np.array([float(t_recursion(n, edge + detuning))
                   for n in range(1, 1001)])
assert inside.min() > low * (1 - 1e-9) and inside.max() < high * (1 + 1e-9)
assert inside.min() < 1.02 * low and inside.max() > 0.98 * high
assert abs(inside.mean() / phase_average(k_in) - 1) < 0.01

# scaling function joining the regimes; corrections are of order 1/N
n_big = 4000
for z in (0.5, 1.0, 2.0):
    out = n_big**2 * t_recursion(n_big, eps0 - 2*t*np.cosh(z/n_big)) / C
    inn = n_big**2 * t_recursion(n_big, eps0 - 2*t*np.cos(z/n_big)) / C
    assert abs(out / (z / np.sinh(z)) ** 2 - 1) < 3e-3
    assert abs(inn / (z / np.sin(z)) ** 2 - 1) < 3e-3
z_half = brentq(lambda z: (z / np.sinh(z)) ** 2 - 0.5, 0.1, 5)


def half_window(n):
    target = t_edge(n) / 2
    return brentq(lambda d: float(t_recursion(n, edge - d)) - target,
                  0, 20 * t / n ** 2, xtol=1e-14)


assert abs(half_window(1000) * 1000 ** 2 / (t * z_half ** 2) - 1) < 0.01

# thermal average with the Fermi level at the band edge
POINTS = 100001


def thermal_parts(n, temperature):
    """In-band and out-of-band parts of the averaged transmission."""
    kT = kB * temperature
    reach = 40 * kT / (2 * t)
    k = np.linspace(0, np.arccos(1 - reach), POINTS)
    q = np.linspace(0, np.arccosh(1 + reach), POINTS)
    parts = []
    for variable, distance, jacobian, sign in (
            (k, 2 * t * (1 - np.cos(k)), 2 * t * np.sin(k), 1),
            (q, 2 * t * (np.cosh(q) - 1), 2 * t * np.sinh(q), -1)):
        weight = 1 / (4 * kT * np.cosh(distance / (2 * kT)) ** 2)
        values = t_recursion(n, edge + sign * distance)
        parts.append(trapezoid(values * weight * jacobian, variable))
    return parts


def plateau(temperature):
    """Thermal average of the phase-averaged in-band transmission."""
    kT = kB * temperature
    k = np.linspace(0, np.arccos(1 - 20 * kT / t), POINTS)
    distance = 2 * t * (1 - np.cos(k))
    weight = 1 / (4 * kT * np.cosh(distance / (2 * kT)) ** 2)
    return trapezoid(phase_average(k) * weight * 2 * t * np.sin(k), k)


hot, cold = 300.0, 10.0
hot_parts = {n: thermal_parts(n, hot) for n in (5, 10, 20, 40, 160)}
cold20 = sum(thermal_parts(20, cold))
plateau_hot = plateau(hot)
fermi_number = float(mp.gamma(1.5) * mp.altzeta(0.5))
plateau_root = (fermi_number * 4 * p / ((gL + gR) * (1 + p))
                * np.sqrt(kB * hot / t))
assert abs(sum(hot_parts[160]) / plateau_hot - 1) < 0.01
assert abs(plateau_root / plateau_hot - 1) < 0.02
assert abs(cold20 / t_edge(20) - 1) < 0.10
share = hot_parts[20][0] / sum(hot_parts[20])
assert share > 0.95

print(f"site energy {eps0:.1f} eV, t {t:.1f} eV, spacing {spacing:.1f} angstrom")
print(f"Gamma_L {gamma_left:.2f} eV, Gamma_R {gamma_right:.2f} eV")
print(f"gamma_L {gL:.3f}, gamma_R {gR:.3f} (dimensionless)")
print(f"lower band edge {edge:.2f} eV")
print(f"prefactor C {C:.5f}, offset N0 {N0:.5f} (dimensionless)")
print(f"log-log slope of T, N=400 to 800, by inversion: {slope:.4f}")
print(f"detuning for the columns outside and inside: {detuning:.2f} eV")
print("N, end-to-end length (angstrom), T edge, C/N^2, T outside, T inside")
for n in (5, 10, 20, 40, 80):
    print(f"{n:3d} {(n-1)*spacing:6.1f} {t_direct(n, edge):.4e} {C/n**2:.4e} "
          f"{float(t_recursion(n, edge-detuning)):.4e} "
          f"{float(t_recursion(n, edge+detuning)):.4e}")
print(f"kappa outside {kappa:.5f} per site = {kappa/spacing:.5f} per angstrom")
print(f"k inside {k_in:.5f} rad per site")
print(f"inside envelopes: T min {low:.5f}, T max {high:.5f}")
print(f"inside phase-averaged T {phase_average(k_in):.5f}")
print(f"conductance at edge, N=20: {G0*t_edge(20)*1e6:.5f} microsiemens")
print(f"half-value z {z_half:.4f}, z^2 {z_half**2:.4f} (dimensionless)")
print(f"half-value detuning N=20: exact {half_window(20)*1e3:.3f} meV, "
      f"scaling {z_half**2*t/400*1e3:.3f} meV")
print(f"t/N^2 for N=20: {t/400*1e3:.3f} meV = {t/400/kB:.2f} K times k_B")
print(f"k_B Theta: {kB*cold*1e3:.4f} meV at {cold:.0f} K, "
      f"{kB*hot*1e3:.3f} meV at {hot:.0f} K")
print(f"thermal T, N=20, {cold:.0f} K: {cold20:.4e}; "
      f"ratio to edge value {cold20/t_edge(20):.4f}")
for n, parts in hot_parts.items():
    print(f"thermal T, N={n}, {hot:.0f} K: {sum(parts):.5f}")
print(f"in-band share of thermal T, N=20, {hot:.0f} K: {100*share:.3f} percent")
print(f"plateau {hot:.0f} K: integral {plateau_hot:.5f}, "
      f"square-root law {plateau_root:.5f}")
print(f"Gamma(3/2)*eta(1/2) = {fermi_number:.5f} (dimensionless)")
print(f"control gamma {g_weak:.2f}, N=50: T free ends {control_free:.5f}, "
      f"T plain ends {control_plain:.4e}")
print("ALL CHECKS PASSED")
```

It prints:

```
site energy 0.0 eV, t 1.0 eV, spacing 3.0 angstrom
Gamma_L 1.00 eV, Gamma_R 0.50 eV
gamma_L 0.500, gamma_R 0.250 (dimensionless)
lower band edge -2.00 eV
prefactor C 0.37647, offset N0 0.74118 (dimensionless)
log-log slope of T, N=400 to 800, by inversion: -1.9973
detuning for the columns outside and inside: 0.10 eV
N, end-to-end length (angstrom), T edge, C/N^2, T outside, T inside
  5   12.0 1.1283e-02 1.5059e-02 4.2059e-03 3.9213e-02
 10   27.0 3.2517e-03 3.7647e-03 1.7188e-04 3.3725e-01
 20   57.0 8.7429e-04 9.4118e-04 3.1542e-07 2.8979e-01
 40  117.0 2.2676e-04 2.3529e-04 1.0668e-12 2.1894e-01
 80  237.0 5.7745e-05 5.8824e-05 1.2203e-23 1.3686e-01
kappa outside 0.31492 per site = 0.10497 per angstrom
k inside 0.31756 rad per site
inside envelopes: T min 0.03681, T max 0.93022
inside phase-averaged T 0.18504
conductance at edge, N=20: 0.06774 microsiemens
half-value z 1.4914, z^2 2.2244 (dimensionless)
half-value detuning N=20: exact 5.173 meV, scaling 5.561 meV
t/N^2 for N=20: 2.500 meV = 29.01 K times k_B
k_B Theta: 0.8617 meV at 10 K, 25.852 meV at 300 K
thermal T, N=20, 10 K: 9.0183e-04; ratio to edge value 1.0315
thermal T, N=5, 300 K: 0.01366
thermal T, N=10, 300 K: 0.03909
thermal T, N=20, 300 K: 0.05064
thermal T, N=40, 300 K: 0.05076
thermal T, N=160, 300 K: 0.05076
in-band share of thermal T, N=20, 300 K: 99.869 percent
plateau 300 K: integral 0.05076, square-root law 0.05108
Gamma(3/2)*eta(1/2) = 0.53608 (dimensionless)
control gamma 0.01, N=50: T free ends 0.94337, T plain ends 1.5376e-07
ALL CHECKS PASSED
```
